# Operation and memory counts for orbital-free and Kohn-Sham plane-wave calculations: test program

```python
"""
Operation and memory counts for orbital-free (OF) and Kohn-Sham (KS) plane-wave steps.

Result under test, for N atoms, M grid points, N_pw plane waves, N_b bands:
  OF step : 30 M log2 M + 100 M
  KS step : 5 (2q+3) N_b M log2 M + 24 N_b^2 N_pw + 25 N_b^3
with M = 8 V k_c^3/pi^3, N_pw = V k_c^3/(6 pi^2), V the cell volume,
k_c the orbital cutoff wave number and q the Chebyshev filter degree.
The coefficients 100 and 25 are chosen allowances (pointwise work, subspace
diagonalization). One operation is one real addition or multiplication.
The small test systems use atomic units (hbar = m = e = 1).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.optimize import brentq

rng = np.random.default_rng(7)


# ---------- arithmetic counted by the numbers themselves ----------
class CountedComplex:
    """Complex number that records the real operations spent on it."""
    operations = 0

    def __init__(self, value):
        self.value = complex(value)

    def __add__(self, other):
        CountedComplex.operations += 2
        return CountedComplex(self.value + other.value)

    def __sub__(self, other):
        CountedComplex.operations += 2
        return CountedComplex(self.value - other.value)

    def __mul__(self, other):
        CountedComplex.operations += 6
        return CountedComplex(self.value * other.value)


def radix2_fft(line):
    size = len(line)
    if size == 1:
        return list(line)
    even, odd = radix2_fft(line[0::2]), radix2_fft(line[1::2])
    out = [None] * size
    for k in range(size // 2):
        turned = CountedComplex(np.exp(-2j * np.pi * k / size)) * odd[k]
        out[k] = even[k] + turned
        out[k + size // 2] = even[k] - turned
    return out


side = 8
field = rng.normal(size=(side,) * 3) + 1j * rng.normal(size=(side,) * 3)
work = np.empty((side,) * 3, dtype=object)
for idx in np.ndindex(work.shape):
    work[idx] = CountedComplex(field[idx])
for axis in range(3):
    for i, j in itertools.product(range(side), repeat=2):
        where = [i, j]
        where.insert(axis, slice(None))
        where = tuple(where)
        transformed = radix2_fft(list(work[where]))
        for k in range(side):
            target = [i, j]
            target.insert(axis, k)
            work[tuple(target)] = transformed[k]
fft_operations = CountedComplex.operations
fft_values = np.array([w.value for w in work.ravel()]).reshape(work.shape)
dft = np.exp(-2j * np.pi * np.outer(range(side), range(side)) / side)
by_definition = np.einsum('ax,by,cz,xyz->abc', dft, dft, dft, field)
assert np.allclose(fft_values, by_definition, atol=1e-9)
fft_formula = 5 * side**3 * np.log2(side**3)
assert abs(fft_operations - fft_formula) < 1e-6

rows, inner = 4, 60
left = rng.normal(size=(rows, inner))
right = rng.normal(size=(inner, rows))
CountedComplex.operations = 0
for i in range(rows):
    for j in range(rows):
        total = CountedComplex(left[i, 0]) * CountedComplex(right[0, j])
        for g in range(1, inner):
            total = total + CountedComplex(left[i, g]) * CountedComplex(right[g, j])
        assert abs(total.value - left[i] @ right[:, j]) < 1e-10
product_cost = CountedComplex.operations / (rows**2 * inner)
assert abs(product_cost / 8 - 1) < 0.01   # one addition fewer per element


# ---------- smallest grid that holds the density without aliasing ----------
def density_error(points, top=5):
    modes = np.arange(-top, top + 1)
    coef = rng.normal(size=modes.size) + 1j * rng.normal(size=modes.size)
    exact = np.correlate(coef, coef, 'full')
    x = 2 * np.pi * np.arange(points) / points
    density = abs(np.exp(1j * np.outer(x, modes)) @ coef)**2
    q = np.arange(-2 * top, 2 * top + 1)
    on_grid = np.exp(-1j * np.outer(q, x)) @ density / points
    return np.max(abs(on_grid - exact))


assert density_error(21) < 1e-10      # 4*top + 1 points suffice
assert density_error(20) > 1e-3       # one point fewer does not

# ---------- transforms counted in working OF and KS steps ----------
calls = {'fft': 0, 'multiply_adds': 0}


def forward(f):
    calls['fft'] += 1
    return np.fft.fftn(f)


def backward(f):
    calls['fft'] += 1
    return np.fft.ifftn(f)


def gemm(a, b):
    calls['multiply_adds'] += a.shape[0] * a.shape[1] * b.shape[1]
    return a @ b


n_grid, box, mean_density = 15, 10.0, 0.03
k_fermi = (3 * np.pi**2 * mean_density)**(1 / 3)
g_axis = 2 * np.pi * np.fft.fftfreq(n_grid, box / n_grid)
g_square = sum(np.meshgrid(g_axis**2, g_axis**2, g_axis**2, indexing='ij'))
safe_square = np.where(g_square > 0, g_square, 1.0)
eta = np.sqrt(safe_square) / (2 * k_fermi)
lindhard = 0.5 + (1 - eta**2) / (4 * eta) * np.log(abs((1 + eta) / (1 - eta)))
wt_kernel = np.where(g_square > 0, 0.8 * (1 / lindhard - 3 * eta**2 - 1), 0.0)
coulomb = np.where(g_square > 0, 4 * np.pi / safe_square, 0.0)
c_tf = 0.3 * (3 * np.pi**2)**(2 / 3)
c_x = 0.75 * (3 / np.pi)**(1 / 3)
cell = (box / n_grid)**3
x_axis = box * np.arange(n_grid) / n_grid
X, Y, Z = np.meshgrid(x_axis, x_axis, x_axis, indexing='ij')
v_ext = 0.2 * np.cos(2 * np.pi * X / box) + 0.1 * np.cos(2 * np.pi * (Y - Z) / box)


def orbital_free_step(phi):
    """Kinetic energy, total energy and dE/dphi for density phi^2."""
    density = phi**2
    power = density**(5 / 6)
    minus_laplacian = backward(g_square * forward(phi)).real
    hartree = backward(coulomb * forward(density)).real
    smeared = backward(wt_kernel * forward(power)).real
    kinetic = cell * np.sum(0.5 * phi * minus_laplacian
                            + c_tf * density**(5 / 3) + c_tf * power * smeared)
    energy = kinetic + cell * np.sum(0.5 * density * hartree
                                     - c_x * density**(4 / 3) + v_ext * density)
    potential = (5 / 3 * c_tf * density**(2 / 3)
                 + 5 / 3 * c_tf * density**(-1 / 6) * smeared
                 + hartree - 4 / 3 * c_x * density**(1 / 3) + v_ext)
    return kinetic, energy, minus_laplacian + 2 * phi * potential


phi = np.sqrt(mean_density) * (1 + 0.2 * np.cos(2 * np.pi * X / box)
                               + 0.1 * np.sin(2 * np.pi * (Y + Z) / box))
direction = rng.normal(size=phi.shape) * 0.1
calls['fft'] = 0
gradient = orbital_free_step(phi)[2]
of_transforms = calls['fft']
step = 1e-4
slope = (orbital_free_step(phi + step * direction)[1]
         - orbital_free_step(phi - step * direction)[1]) / (2 * step)
slope_from_gradient = cell * np.sum(gradient * direction)
assert abs(slope - slope_from_gradient) < 1e-5 * max(1.0, abs(slope))
assert of_transforms == 6

# kinetic response of the uniform gas against the perturbation integral, G > 2 k_F
wave = 4 * 2 * np.pi / box
assert wave > 2 * k_fermi
small = 1e-2
kin = [orbital_free_step(np.sqrt(mean_density * (1 + s * np.cos(wave * X))))[0]
       for s in (small, 0.0, -small)]
stiffness = (kin[0] + kin[2] - 2 * kin[1]) / (small**2 * mean_density**2 * box**3 / 2)
node, weight = np.polynomial.legendre.leggauss(60)
k_node, k_weight = 0.5 * k_fermi * (node + 1), 0.5 * k_fermi * weight
integrand = k_node[:, None]**2 / (wave**2 / 2 + wave * np.outer(k_node, node))
response = k_weight @ integrand @ weight / np.pi**2
assert abs(stiffness * response - 1) < 2e-3

# Chebyshev-filtered KS steps in a box of side 2 pi with a local potential
n_ks = 10
modes = np.array([m for m in itertools.product(range(-2, 3), repeat=3)
                  if sum(c * c for c in m) <= 6])
modes = modes[np.argsort((modes**2).sum(axis=1), kind='stable')]
kinetic_pw = 0.5 * (modes**2).sum(axis=1)
slots = tuple((modes % n_ks).T)
t = 2 * np.pi * np.arange(n_ks) / n_ks
A, B, C = np.meshgrid(t, t, t, indexing='ij')
v_ks = 0.4 * (np.cos(A + 0.2) + 0.7 * np.cos(B + C) + 0.5 * np.cos(A - 2 * B + 0.5)
              + 0.6 * np.cos(C - 0.4))
v_coef = np.fft.fftn(v_ks) / n_ks**3
difference = (modes[:, None, :] - modes[None, :, :]) % n_ks
dense = np.diag(kinetic_pw) + v_coef[tuple(np.moveaxis(difference, 2, 0))]
dense_levels = np.linalg.eigvalsh(dense)


def to_grid(column):
    grid = np.zeros((n_ks,) * 3, dtype=complex)
    grid[slots] = column
    return backward(grid) * n_ks**3


def apply_h(block):
    out = kinetic_pw[:, None] * block
    for band in range(block.shape[1]):
        out[:, band] += forward(v_ks * to_grid(block[:, band]))[slots] / n_ks**3
    return out


def kohn_sham_step(block, degree, low, high):
    centre, half = (high + low) / 2, (high - low) / 2
    previous, current = block, (apply_h(block) - centre * block) / half
    for _ in range(degree - 1):
        previous, current = current, (2 * (apply_h(current) - centre * current) / half
                                      - previous)
    current = current / np.linalg.norm(current, axis=0)
    h_sub = gemm(current.conj().T, apply_h(current))
    overlap = gemm(current.conj().T, current)
    levels, rotation = eigh((h_sub + h_sub.conj().T) / 2, overlap)
    block = gemm(current, rotation)
    density = sum(abs(to_grid(block[:, band]))**2 for band in range(block.shape[1]))
    return levels, block, density


test_bands, test_degree = 10, 4
block = np.eye(len(modes), test_bands, dtype=complex)
low, high = 1.0, kinetic_pw.max() + v_ks.max()
for _ in range(30):
    calls['fft'] = calls['multiply_adds'] = 0
    levels, block, density = kohn_sham_step(block, test_degree, low, high)
    low = levels[-1]
level_error = np.max(abs(levels[:4] - dense_levels[:4]))
assert level_error < 1e-8
assert abs(density.mean() - test_bands) < 1e-8
assert calls['fft'] == (2 * test_degree + 3) * test_bands
assert calls['multiply_adds'] == 3 * test_bands**2 * len(modes)

# ---------- spline structure factor against the explicit sum ----------
order, mesh = 8, 16
atoms = rng.uniform(0, mesh, size=(6, 3))
spline = BSpline.basis_element(np.arange(order + 1), extrapolate=False)
charge = np.zeros((mesh,) * 3)
for atom in atoms:
    w = [np.nan_to_num(spline((u - np.arange(mesh)) % mesh)) for u in atom]
    charge += np.einsum('i,j,k->ijk', *w)
m_low = np.arange(-mesh // 4, mesh // 4 + 1)
knots = np.arange(1, order)
factor = np.exp(2j * np.pi * np.outer(m_low, knots) / mesh) @ spline(knots)
approx = np.fft.fftn(charge)[np.ix_(m_low % mesh, m_low % mesh, m_low % mesh)]
approx = approx / np.einsum('i,j,k->ijk', factor, factor, factor)
phase = [np.exp(-2j * np.pi * np.outer(atoms[:, d], m_low) / mesh) for d in range(3)]
explicit = np.einsum('ai,aj,ak->ijk', *phase)
spline_error = np.max(abs(approx - explicit)) / len(atoms)
assert spline_error < 3e-3

# ---------- aluminium: inputs ----------
lattice = 4.0e-10            # m, rough fcc lattice constant
valence = 3
cutoff_ev = 250.0
band_surplus = 1.2           # bands per doubly filled band
degree = 10
of_evaluations, ks_steps = 100, 15
fft_rate, gemm_rate = 5e10, 1e12      # operations per second on one node
machine_rate = 1e18                   # operations per second, whole large machine
million = 1e6

volume = lattice**3 / 4
k_c = np.sqrt(2 * const.m_e * cutoff_ev * const.e) / const.hbar
pw_atom = volume * k_c**3 / (6 * np.pi**2)
grid_atom = 8 * volume * k_c**3 / np.pi**3
bands_atom = band_surplus * valence / 2

# explicit count of plane waves and grid for 5 x 5 x 5 cubic cells (500 atoms)
radius = k_c * 5 * lattice / (2 * np.pi)
r = np.arange(-int(radius) - 1, int(radius) + 2)
counted_pw = np.sum(r[:, None, None]**2 + r[None, :, None]**2 + r**2 <= radius**2)
assert abs(counted_pw / (500 * pw_atom) - 1) < 0.01
counted_grid = (4 * int(radius) + 1)**3
assert abs(counted_grid / (500 * grid_atom) - 1) < 0.12   # whole-number grid side


def of_step(n):
    m = grid_atom * n
    return 30 * m * np.log2(m) + 100 * m


def ks_fft(n):
    m = grid_atom * n
    return 5 * (2 * degree + 3) * bands_atom * n * m * np.log2(m)


def ks_cubic(n):
    return (24 * bands_atom**2 * pw_atom + 25 * bands_atom**3) * n**3


def of_total(n):
    return of_evaluations * of_step(n)


def ks_total(n):
    return ks_steps * (ks_fft(n) + ks_cubic(n))


def of_time(n):
    return of_total(n) / fft_rate


def ks_time(n):
    return ks_steps * (ks_fft(n) / fft_rate + ks_cubic(n) / gemm_rate)


def of_memory(n):
    return 80 * grid_atom * n


def ks_memory(n):
    return of_memory(n) + (32 * bands_atom * pw_atom + 48 * bands_atom**2) * n**2


def crossing(f, g, lo, hi):
    return brentq(lambda s: np.log(f(np.exp(s)) / g(np.exp(s))), np.log(lo), np.log(hi))


n_cross = np.exp(crossing(of_total, ks_total, 0.1, 1e4))
n_cross_slow = np.exp(crossing(lambda n: 10 * of_total(n), ks_total, 0.1, 1e4))
closed = (of_evaluations * (30 + 100 / np.log2(grid_atom))
          / (5 * (2 * degree + 3) * bands_atom * ks_steps))
assert abs(closed / n_cross - 1) < 0.05
cubic_share_at_cross = ks_cubic(n_cross) / (ks_fft(n_cross) + ks_cubic(n_cross))
assert cubic_share_at_cross < 0.02
n_cubic = np.exp(crossing(ks_fft, ks_cubic, 10, 1e6))
n_cubic_time = np.exp(crossing(lambda n: ks_fft(n) / fft_rate,
                               lambda n: ks_cubic(n) / gemm_rate, 10, 1e7))
n_same_time = np.exp(crossing(ks_time, lambda n: of_time(million), 1, 1e6))
n_same_memory = np.exp(crossing(ks_memory, lambda n: of_memory(million), 1, 1e6))


def direct_factor(n):
    return 8 * n * grid_atom * n


n_direct = np.exp(crossing(direct_factor, of_total, 10, 1e7))
m_big = grid_atom * million
spline_cost = 2 * order**3 * million + 5 * m_big * np.log2(m_big)
assert direct_factor(million) > of_total(million) > spline_cost
ratio = ks_total(million) / of_total(million)
of_real = of_evaluations * (15 * m_big * np.log2(m_big) + 100 * m_big)
ks_real = ks_steps * (ks_fft(million) / 2 + ks_cubic(million) / 4)

print("TESTS")
print(f"counted operations, 8x8x8 FFT: {fft_operations}; formula {fft_formula:.0f}")
print(f"counted operations per complex multiply-add: {product_cost:.3f}")
print(f"transforms in one OF step: {of_transforms}")
print(f"OF energy slope: difference {slope:.7f}, gradient {slope_from_gradient:.7f} hartree")
print(f"OF kinetic stiffness times response integral: {stiffness * response:.5f}")
print(f"KS test: {len(modes)} plane waves, {test_bands} bands, degree {test_degree}, "
      f"{calls['fft']} transforms")
print(f"KS test: largest error of four lowest levels {level_error:.1e} hartree")
print(f"spline order {order}: structure-factor error per atom {spline_error:.1e} "
      "(up to half the grid's Fourier range)")
print(f"plane waves for 500 atoms: counted {counted_pw}, formula {500 * pw_atom:.0f}")
print("INPUTS")
print(f"lattice constant {lattice * 1e10:.1f} angstrom, valence {valence}, "
      f"cutoff {cutoff_ev:.0f} eV")
print(f"band surplus factor {band_surplus}, filter degree {degree}")
print(f"OF evaluations {of_evaluations}, KS steps {ks_steps}")
print(f"node rates: FFT {fft_rate:.0e}, matrix {gemm_rate:.0e} operations/s")
print("PER ATOM")
print(f"volume {volume * 1e30:.2f} angstrom^3, k_c {k_c * 1e-10:.3f} 1/angstrom, "
      f"grid spacing {np.pi / (2 * k_c) * 1e10:.4f} angstrom")
print(f"plane waves {pw_atom:.1f}, grid points {grid_atom:.0f}, bands {bands_atom:.2f}")
print(f"grid points per plane wave {grid_atom / pw_atom:.2f}")
print("FULL MINIMIZATION: atoms, OF operations, KS operations, KS/OF")
for n in (10, 100, 1000, 10000, 1000000):
    print(f"{n:8d}  {of_total(n):.2e}  {ks_total(n):.2e}  {ks_total(n) / of_total(n):.2e}")
print("CROSSOVERS (atoms)")
print(f"OF = KS operations: {n_cross:.2f}; closed estimate {closed:.2f}")
print(f"cubic share of KS step there: {100 * cubic_share_at_cross:.2f} percent")
print(f"OF = KS with ten times more OF evaluations: {n_cross_slow:.1f}")
print(f"KS cubic part = KS transforms, by operations: {n_cubic:.0f}")
print(f"KS cubic part = KS transforms, by node time: {n_cubic_time:.0f}")
print("ONE MILLION ATOMS")
print(f"grid points {m_big:.3e}, log2 {np.log2(m_big):.2f}, side {m_big**(1/3):.0f} points")
print(f"plane waves {pw_atom * million:.3e}, bands {bands_atom * million:.2e}")
print(f"OF step {of_step(million):.2e} operations")
print(f"KS step: transforms {ks_fft(million):.2e}, cubic {ks_cubic(million):.2e} operations")
print(f"diagonalization share of cubic part "
      f"{100 * 25 * bands_atom**3 * million**3 / ks_cubic(million):.1f} percent")
print(f"OF time on one node {of_time(million):.0f} s = {of_time(million) / 3600:.2f} h")
print(f"KS time on one node {ks_time(million):.2e} s = "
      f"{ks_time(million) / const.year:.0f} years")
print(f"KS time at {machine_rate:.0e} operations/s: "
      f"{ks_total(million) / machine_rate / 3600:.0f} h")
print(f"OF memory {of_memory(million) / 1e9:.0f} GB")
print(f"KS memory {ks_memory(million) / 1e15:.2f} PB")
print(f"KS/OF operations: complex {ratio:.2e}, real arithmetic {ks_real / of_real:.2e}")
print(f"KS atoms in the same node time: {n_same_time:.0f}")
print(f"KS atoms in the same memory: {n_same_memory:.0f}")
print(f"direct structure factor {direct_factor(million):.2e} operations, "
      f"{direct_factor(million) / of_total(million):.0f} times the OF minimization")
print(f"spline structure factor {spline_cost:.2e} operations")
print(f"direct structure factor = OF minimization at {n_direct:.0f} atoms")
print("PASS")
```

It prints:

```
TESTS
counted operations, 8x8x8 FFT: 23040; formula 23040
counted operations per complex multiply-add: 7.967
transforms in one OF step: 6
OF energy slope: difference -0.2692374, gradient -0.2692374 hartree
OF kinetic stiffness times response integral: 1.00003
KS test: 81 plane waves, 10 bands, degree 4, 110 transforms
KS test: largest error of four lowest levels 3.3e-16 hartree
spline order 8: structure-factor error per atom 2.2e-04 (up to half the grid's Fourier range)
plane waves for 500 atoms: counted 71711, formula 71807
INPUTS
lattice constant 4.0 angstrom, valence 3, cutoff 250 eV
band surplus factor 1.2, filter degree 10
OF evaluations 100, KS steps 15
node rates: FFT 5e+10, matrix 1e+12 operations/s
PER ATOM
volume 16.00 angstrom^3, k_c 8.100 1/angstrom, grid spacing 0.1939 angstrom
plane waves 143.6, grid points 2194, bands 1.80
grid points per plane wave 15.28
FULL MINIMIZATION: atoms, OF operations, KS operations, KS/OF
      10  1.17e+09  1.00e+10  8.55e+00
     100  1.39e+10  1.38e+12  9.94e+01
    1000  1.61e+11  3.13e+14  1.95e+03
   10000  1.82e+12  1.86e+17  1.02e+05
 1000000  2.26e+14  1.70e+23  7.51e+08
CROSSOVERS (atoms)
OF = KS operations: 1.24; closed estimate 1.26
cubic share of KS step there: 0.27 percent
OF = KS with ten times more OF evaluations: 11.6
KS cubic part = KS transforms, by operations: 835
KS cubic part = KS transforms, by node time: 20409
ONE MILLION ATOMS
grid points 2.194e+09, log2 31.03, side 1299 points
plane waves 1.436e+08, bands 1.80e+06
OF step 2.26e+12 operations
KS step: transforms 1.41e+19, cubic 1.13e+22 operations
diagonalization share of cubic part 1.3 percent
OF time on one node 4524 s = 1.26 h
KS time on one node 1.74e+11 s = 5515 years
KS time at 1e+18 operations/s: 47 h
OF memory 176 GB
KS memory 8.43 PB
KS/OF operations: complex 7.51e+08, real arithmetic 3.43e+08
KS atoms in the same node time: 1206
KS atoms in the same memory: 4553
direct structure factor 1.76e+16 operations, 78 times the OF minimization
spline structure factor 3.41e+11 operations
direct structure factor = OF minimization at 10417 atoms
PASS
```
